# Ground-State Polarisability of the 1/r Problem in D Dimensions: verification in Python

```python
"""
Result under test: the ground state of H0 = -(1/2) Laplacian - 1/r in D
dimensions (integer D >= 2) has the static dipole polarisability
    alpha = (D-1)^4 (D+1) (2D+3) / 128      (Hartree atomic units),
defined by E(F) = E0 - alpha F^2 / 2 + ... for the added energy F*x.
For reduced mass mu and relative permittivity eps (model exciton),
alpha is multiplied by eps^4 / mu^3.
Symbols: kappa = decay constant of the ground state exp(-kappa r),
E0 = ground energy, l = angular momentum, F = field strength.
The independent road is diagonalisation in a Laguerre basis at finite field.
"""
from fractions import Fraction
from math import gamma

import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, roots_jacobi


def alpha_formula(D):
    return Fraction((D - 1)**4 * (D + 1) * (2 * D + 3), 128)


def moment_formula(D, k, kappa):
    return gamma(D + k) / (gamma(D) * (2 * kappa)**k)


def hamiltonian_parts(D, mu=1.0, eps=1.0, n_rad=16, l_max=3):
    """Field-free matrix and matrix of x, in an orthonormal basis."""
    lam = 0.8 * 2 * mu / (eps * (D - 1))   # deliberately not kappa
    s, w = np.polynomial.laguerre.laggauss(40)   # s = 2 lam r
    r = s / (2 * lam)
    weight = w * s**(D - 1)
    radial, slopes = [], []
    for l in range(l_max + 1):
        a = 2 * l + D - 1
        phi, dphi = [], []
        for n in range(n_rad):
            poly = eval_genlaguerre(n, a, s)
            dpoly = -eval_genlaguerre(n - 1, a + 1, s) if n > 0 else 0 * s
            value = s**l * poly
            slope = l * s**(l - 1.0) * poly + s**l * dpoly - value / 2
            norm = np.sqrt(np.sum(weight * value**2))
            phi.append(value / norm)
            dphi.append(2 * lam * slope / norm)
        radial.append(np.array(phi))
        slopes.append(np.array(dphi))
    # matrix of cos(theta) between orthonormal axial harmonics
    t, wt = roots_jacobi(12, (D - 3) / 2, (D - 3) / 2)
    vander = np.sqrt(wt)[:, None] * t[:, None]**np.arange(l_max + 1)
    q, _ = np.linalg.qr(vander)
    cosine = q.T @ (t[:, None] * q)
    size = n_rad * (l_max + 1)
    h0, x = np.zeros((size, size)), np.zeros((size, size))
    for l in range(l_max + 1):
        i = slice(l * n_rad, (l + 1) * n_rad)
        p, d = radial[l], slopes[l]
        local = l * (l + D - 2) / (2 * mu * r**2) - 1 / (eps * r)
        h0[i, i] = (d * weight) @ d.T / (2 * mu) + (p * weight * local) @ p.T
        if l < l_max:
            j = slice((l + 1) * n_rad, (l + 2) * n_rad)
            x[i, j] = cosine[l, l + 1] * (p * weight * r) @ radial[l + 1].T
            x[j, i] = x[i, j].T
    return h0, x


def ground_energy(parts, field):
    return np.linalg.eigvalsh(parts[0] + field * parts[1])[0]


def alpha_finite_field(parts, field):
    """Minus the curvature of E(F) at F = 0; two fields remove the F^4 term."""
    e_zero = ground_energy(parts, 0.0)
    one, two = [-2 * (ground_energy(parts, f) - e_zero) / f**2
                for f in (field, 2 * field)]
    return (4 * one - two) / 3


# Ground-state and first-order equations, in Cartesian coordinates
for D in (2, 3, 4):
    xs = sp.symbols("x0:%d" % D, real=True)
    rad = sp.sqrt(sum(c**2 for c in xs))
    kap = sp.Rational(2, D - 1)
    psi0 = sp.exp(-kap * rad)
    psi1 = -xs[0] * (sp.Rational(D + 1) / (4 * kap**2) + rad / (2 * kap)) * psi0
    point = {c: sp.Rational(3 + 2 * i, 7) for i, c in enumerate(xs)}

    def shifted_h(psi):
        lap = sum(sp.diff(psi, c, 2) for c in xs)
        return -lap / 2 - psi / rad + kap**2 / 2 * psi

    for residual in (shifted_h(psi0), shifted_h(psi1) + xs[0] * psi0):
        assert abs(float(sp.N(residual.subs(point), 30))) < 1e-20

# Energies, moments and polarisability for several dimensions
print("Table in Hartree atomic units")
for D in (2, 3, 4, 5):
    kappa = 2 / (D - 1)
    norm = quad(lambda r: r**(D - 1) * np.exp(-2 * kappa * r), 0, np.inf)[0]
    moments = []
    for k in (2, 3):
        integral = quad(lambda r: r**(D - 1 + k) * np.exp(-2 * kappa * r),
                        0, np.inf)[0] / norm
        assert abs(integral / moment_formula(D, k, kappa) - 1) < 1e-7
        moments.append(integral)
    part_a = 2 / D * (D + 1) / (4 * kappa**2) * moments[0]
    part_b = 2 / D * moments[1] / (2 * kappa)
    parts = hamiltonian_parts(D)
    e_ground = ground_energy(parts, 0.0)
    e_l1 = np.linalg.eigvalsh(parts[0][16:32, 16:32])[0]
    assert abs(e_ground + kappa**2 / 2) < 1e-9
    assert abs(e_l1 + 2 / (D + 1)**2) < 1e-6
    exact = alpha_formula(D)
    numeric = alpha_finite_field(parts, 0.002 * kappa**3)
    assert abs(part_a + part_b - float(exact)) < 1e-6 * float(exact)
    assert abs(numeric / float(exact) - 1) < 1e-5
    print(f"D={D}: kappa = {kappa:.6f}, E0 = {e_ground:.6f}, "
          f"lowest l=1 level = {e_l1:.6f}")
    print(f"D={D}: <r^2> = {moments[0]:.6f}, <r^3> = {moments[1]:.6f}")
    print(f"D={D}: alpha from <r^2> = {part_a:.6f}, from <r^3> = {part_b:.6f}")
    print(f"D={D}: alpha formula = {exact} = {float(exact):.6f}, "
          f"finite field = {numeric:.6f}")
ratio = alpha_formula(3) / alpha_formula(2)
print(f"alpha(D=3)/alpha(D=2) = {ratio} = {float(ratio):.4f}")
bohr = const.value("Bohr radius")
print(f"D=3 polarisability volume = {4.5 * (bohr * 1e10)**3:.4f} angstrom^3"
      if alpha_formula(3) == Fraction(9, 2) else "D=3 value differs")

# Model exciton with round parameters
mu, eps, field_si = 0.1, 10.0, 1.0e5
hartree_ev = const.value("Hartree energy in eV")
field = field_si / const.value("atomic unit of electric field")
length_unit = eps / mu
energy_unit = mu / eps**2
scale = eps**4 / mu**3
exciton = hamiltonian_parts(2, mu, eps)
kappa_x = 2 * mu / eps
alpha_x = alpha_finite_field(exciton, 0.002 * kappa_x**3 / mu)
alpha_2d = float(alpha_formula(2)) * scale
alpha_3d = float(alpha_formula(3)) * scale
assert abs(alpha_x / alpha_2d - 1) < 1e-5
exciton_3d = hamiltonian_parts(3, mu, eps)
alpha_x3 = alpha_finite_field(exciton_3d, 0.002 * (mu / eps)**3 / mu)
assert abs(alpha_x3 / alpha_3d - 1) < 1e-5
binding = -ground_energy(exciton, 0.0)
assert abs(binding / (2 * energy_unit) - 1) < 1e-8
shift_direct = ground_energy(exciton, field) - ground_energy(exciton, 0.0)
shift_2d = -alpha_2d * field**2 / 2
shift_3d = -alpha_3d * field**2 / 2
assert abs(shift_direct / shift_2d - 1) < 1e-3
micro = hartree_ev * 1e6
print(f"Exciton: reduced mass = {mu} electron masses, permittivity = {eps}")
print(f"Exciton length unit = {length_unit * bohr * 1e9:.4f} nm")
print(f"Exciton energy unit = {energy_unit * hartree_ev * 1e3:.4f} meV")
print(f"2D exciton binding energy = {binding * hartree_ev * 1e3:.4f} meV")
print(f"Scale factor eps^4/mu^3 = {scale:.4e}")
print(f"2D exciton alpha, formula = {alpha_2d:.6e} a.u.")
print(f"2D exciton alpha, finite field = {alpha_x:.6e} a.u.")
print(f"3D exciton alpha, formula = {alpha_3d:.6e} a.u.")
print(f"3D exciton alpha, finite field = {alpha_x3:.6e} a.u.")
print(f"Applied field = {field_si:.1e} V/m")
print(f"Field in exciton units = {field * length_unit / energy_unit:.6f}")
print(f"2D shift, second order = {shift_2d * micro:.5f} micro-eV")
print(f"2D shift, diagonalisation = {shift_direct * micro:.5f} micro-eV")
print(f"3D shift, second order = {shift_3d * micro:.4f} micro-eV")
print("no test failed")
```

Output:

```
Table in Hartree atomic units
D=2: kappa = 2.000000, E0 = -2.000000, lowest l=1 level = -0.222222
D=2: <r^2> = 0.375000, <r^3> = 0.375000
D=2: alpha from <r^2> = 0.070313, from <r^3> = 0.093750
D=2: alpha formula = 21/128 = 0.164062, finite field = 0.164062
D=3: kappa = 1.000000, E0 = -0.500000, lowest l=1 level = -0.125000
D=3: <r^2> = 3.000000, <r^3> = 7.500000
D=3: alpha from <r^2> = 2.000000, from <r^3> = 2.500000
D=3: alpha formula = 9/2 = 4.500000, finite field = 4.499999
D=4: kappa = 0.666667, E0 = -0.222222, lowest l=1 level = -0.080000
D=4: <r^2> = 11.250000, <r^3> = 50.625000
D=4: alpha from <r^2> = 15.820312, from <r^3> = 18.984375
D=4: alpha formula = 4455/128 = 34.804688, finite field = 34.804679
D=5: kappa = 0.500000, E0 = -0.125000, lowest l=1 level = -0.055556
D=5: <r^2> = 30.000000, <r^3> = 210.000000
D=5: alpha from <r^2> = 72.000000, from <r^3> = 84.000000
D=5: alpha formula = 156 = 156.000000, finite field = 155.999936
alpha(D=3)/alpha(D=2) = 192/7 = 27.4286
D=3 polarisability volume = 0.6668 angstrom^3
Exciton: reduced mass = 0.1 electron masses, permittivity = 10.0
Exciton length unit = 5.2918 nm
Exciton energy unit = 27.2114 meV
2D exciton binding energy = 54.4228 meV
Scale factor eps^4/mu^3 = 1.0000e+07
2D exciton alpha, formula = 1.640625e+06 a.u.
2D exciton alpha, finite field = 1.640625e+06 a.u.
3D exciton alpha, formula = 4.500000e+07 a.u.
3D exciton alpha, finite field = 4.499999e+07 a.u.
Applied field = 1.0e+05 V/m
Field in exciton units = 0.019447
2D shift, second order = -0.84417 micro-eV
2D shift, diagonalisation = -0.84426 micro-eV
3D shift, second order = -23.1544 micro-eV
no test failed
```
